# Spin Berry curvature on a gap-controlled adaptive k mesh: test program

```python
"""Spin Berry curvature on a gap-controlled adaptive k mesh.

Result under test: sigma = (e/2 pi) C, C = integral d2k Omega/(2 pi), with
Omega = -sum_{n occupied, m empty} Im[J_nm V_mn]/(E_n-E_m)^2,
J = (1/2){sigma_z, dH/dkx}, V = dH/dky (lattice constant 1, energies in eV).
A crossing with gap 2|M| at its centre gives a peak of finite weight and area ~ M^2; a mesh
with cell size proportional to the local gap resolves it at cost ~ ln(1/|M|).
A: interorbital velocity energy, B: mass dispersion, r: spin mixing,
M: mass at the zone centre, mu: Fermi level.
"""
import numpy as np
from scipy import constants as const

A = 1.0
B = 1.0
R_MIX = 0.4
one = np.eye(2, dtype=complex)
px = np.array([[0, 1], [1, 0]], dtype=complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0, -1.0]).astype(complex)
electron = np.diag([1.0, 0.0]).astype(complex)
# Kronecker order: spin, orbital
SZ = np.kron(pz, one)
SZTX = np.kron(pz, px)
TY = np.kron(one, py)
TZ = np.kron(one, pz)
SXE = np.kron(px, electron)
SYE = np.kron(py, electron)


def operators(kx, ky, M, r, linear=False):
    """Hamiltonian, spin-current matrix J and dH/dky at arrays of k."""
    kx = np.asarray(kx, dtype=float)[:, None, None]
    ky = np.asarray(ky, dtype=float)[:, None, None]
    if linear:
        sx, sy, cx, cy = kx, ky, 1 + 0 * kx, 1 + 0 * ky
        mass, mx, my = M + 0 * kx, 0 * kx, 0 * ky
    else:
        sx, sy, cx, cy = np.sin(kx), np.sin(ky), np.cos(kx), np.cos(ky)
        # half-angle form avoids cancellation near the zone centre
        mass = M + 2 * B * (np.sin(kx / 2)**2 + np.sin(ky / 2)**2)
        mx, my = B * sx, B * sy
    H = A * (sx * SZTX + sy * TY) + mass * TZ + r * (sy * SXE - sx * SYE)
    dHx = A * cx * SZTX + mx * TZ - r * cx * SYE
    dHy = A * cy * TY + my * TZ + r * cy * SXE
    return H, 0.5 * (SZ @ dHx + dHx @ SZ), dHy


def pair_terms(kx, ky, M, r, linear=False):
    """Energies and the matrix -Im(J_nm V_mn)/(E_n-E_m)^2."""
    H, J, V = operators(kx, ky, M, r, linear)
    E, U = np.linalg.eigh(H)
    Uh = U.conj().transpose(0, 2, 1)
    numerator = -((Uh @ J @ U) * (Uh @ V @ U).transpose(0, 2, 1)).imag
    D = E[:, :, None] - E[:, None, :]
    with np.errstate(all="ignore"):
        P = numerator / D**2
    return E, P


def curvature(kx, ky, M, r, mu=0.0, linear=False):
    E, P = pair_terms(kx, ky, M, r, linear)
    occ = E < mu
    straddling = occ[:, :, None] & ~occ[:, None, :]
    return np.where(straddling, P, 0.0).sum(axis=(1, 2)), E


def adaptive_mesh(M, r, mu=0.0, order=6, max_level=40):
    """Gauss points, weights and central gaps of the accepted cells."""
    L = np.sqrt(2) * (max(A, B) + r)
    x, w = np.polynomial.legendre.leggauss(order)
    X, Y = [a.ravel() for a in np.meshgrid(x, x)]
    W = np.outer(w, w).ravel()
    cx, cy, h = np.zeros(1), np.zeros(1), 2 * np.pi
    KX, KY, WT, GAP = [], [], [], []
    for level in range(max_level + 1):
        d = h / np.sqrt(2)
        E = np.linalg.eigvalsh(operators(cx, cy, M, r)[0])
        top = np.where(E < mu, E, -np.inf).max(axis=1)
        bottom = np.where(E >= mu, E, np.inf).min(axis=1)
        gap = bottom - top
        keep = (gap >= 4 * L * d) & (np.abs(E - mu).min(axis=1) >= L * d)
        if level == max_level:
            keep[:] = True
        if keep.any():
            KX.append(cx[keep][:, None] + 0.5 * h * X)
            KY.append(cy[keep][:, None] + 0.5 * h * Y)
            WT.append(np.tile(0.25 * h * h * W, (keep.sum(), 1)))
            GAP.append(gap[keep])
        cx, cy = cx[~keep], cy[~keep]
        if len(cx) == 0:
            break
        q = h / 4
        cx, cy = (np.concatenate([cx - q, cx + q, cx - q, cx + q]),
                  np.concatenate([cy - q, cy - q, cy + q, cy + q]))
        h /= 2
    return (np.concatenate(KX), np.concatenate(KY),
            np.concatenate(WT), np.concatenate(GAP))


def adaptive_C(M, r, mu=0.0, order=6, max_level=40):
    kx, ky, w, cell_gap = adaptive_mesh(M, r, mu, order, max_level)
    om, E = curvature(kx.ravel(), ky.ravel(), M, r, mu)
    contributions = w.ravel() * om / (2 * np.pi)
    return contributions.sum(), contributions, E, cell_gap


def uniform_C(M, r, N):
    k = 2 * np.pi * np.arange(N) / N
    kx, ky = [a.ravel() for a in np.meshgrid(k, k)]
    return curvature(kx, ky, M, r)[0].sum() * (2 * np.pi / N)**2 / (2 * np.pi)


def driven_curvature(kx, ky, M, r, rate=1e-4, T=200.0, steps=4000):
    """Omega from real-time motion of ky (hbar = 1, time in 1/eV)."""
    t = (np.arange(steps) + 0.5) / steps

    def shift(s):
        return T * (2.5 * s**4 - 3 * s**5 + s**6 - 0.5)
    final = []
    for v in (rate, -rate):
        H0 = operators([kx], [ky + v * shift(0.0)], M, r)[0][0]
        psi = np.linalg.eigh(H0)[1][:, :2]
        path = ky + v * shift(t)
        E, U = np.linalg.eigh(operators(np.full(steps, kx), path, M, r)[0])
        phase = np.exp(-1j * E * T / steps)
        G = (U * phase[:, None, :]) @ U.conj().transpose(0, 2, 1)
        for g in G:
            psi = g @ psi
        J = operators([kx], [ky], M, r)[1][0]
        final.append(np.trace(psi.conj().T @ J @ psi).real)
    return -(final[0] - final[1]) / (4 * rate)


def linear_weight(M, r):
    """Weight of an isolated linear crossing by polar quadrature."""
    x, w = np.polynomial.legendre.leggauss(80)
    u, w = 6 * (x + 1), 6 * w
    q = abs(M) * np.sinh(u) / A
    dq = abs(M) * np.cosh(u) / A * w
    phi = 2 * np.pi * (np.arange(8) + 0.5) / 8
    kx, ky = np.outer(q, np.cos(phi)), np.outer(q, np.sin(phi))
    om = curvature(kx.ravel(), ky.ravel(), M, r, linear=True)[0]
    return np.sum(q * dq * om.reshape(kx.shape).mean(axis=1))


print(f"A = {A:.1f} eV, B = {B:.1f} eV, r = {R_MIX:.1f} eV")
e_esu = const.e * const.c * 10
print(f"conductivity unit e/(2 pi) = {e_esu / (2 * np.pi):.4e} statC")

# Band energies against their closed form
rng = np.random.default_rng(4)
kx, ky = rng.uniform(-np.pi, np.pi, (2, 200))
M = -0.064
S = np.hypot(np.sin(kx), np.sin(ky))
m = M + B * (2 - np.cos(kx) - np.cos(ky))
formula = np.array([s * R_MIX * S / 2 + b * np.sqrt(
    (m + s * R_MIX * S / 2)**2 + A**2 * S**2)
    for s in (1, -1) for b in (1, -1)]).T
numeric = np.linalg.eigvalsh(operators(kx, ky, M, R_MIX)[0])
assert np.max(np.abs(np.sort(formula, axis=1) - numeric)) < 1e-11

# Response formula against time-dependent evolution
kubo = curvature([0.3], [0.2], M, R_MIX)[0][0]
driven = driven_curvature(0.3, 0.2, M, R_MIX)
print(f"Omega at k=(0.3,0.2), M=-64 meV: sum {kubo:.5f} a^2")
print(f"  same from driven evolution: {driven:.5f} a^2")
assert abs(driven - kubo) < 2e-3 * abs(kubo)

# Large single-band terms cancel between two occupied bands
q = 1e-3
print("k=(0.001,0): M (meV), then in a^2: band 1, band 2, sum,")
print("  half difference of the bands, its predicted size")
for mass in (-0.064, -0.3):
    E, P = pair_terms([q], [0.0], mass, R_MIX)
    P = P[0].copy()
    np.fill_diagonal(P, 0.0)
    band = P.sum(axis=1)
    occupied_sum = curvature([q], [0.0], mass, R_MIX)[0][0]
    half = abs(band[0] - band[1]) / 2
    # mass dispersion B also carries spin current between these bands
    law = abs(A**2 / abs(mass) - B) / (4 * R_MIX * q)
    print(f"  {1e3 * mass:6.0f} {band[0]:9.1f} {band[1]:9.1f} "
          f"{band[0] + band[1]:8.2f} {half:8.1f} {law:8.1f}")
    assert abs(band[0] + band[1] - occupied_sum) < 1e-6 * abs(band[0])
    assert abs(half / law - 1) < 0.005

# Isolated crossing: finite weight, odd in M
w0, w = linear_weight(1.0, 0.0), linear_weight(1.0, R_MIX)
assert abs(w0 - 0.5) < 5e-5
assert abs(linear_weight(-1.0, R_MIX) + w) < 1e-6
assert abs(linear_weight(0.01, R_MIX) - w) < 1e-6
print(f"peak weight w: r=0 {w0:.4f}, r=0.4 eV {w:.4f} (units of C)")

# Lattice integral for shrinking gaps
print("r=0.4 eV: |M| (meV), C(-|M|), C(+|M|), jump, points(-|M|)")
masses = [0.064, 0.008, 0.001, 0.000125]
counts, jumps, stored = [], [], {}
for mass in masses:
    Cm, parts, E, cell_gap = adaptive_C(-mass, R_MIX)
    Cp = adaptive_C(mass, R_MIX)[0]
    point_gap = (E[:, 2] - E[:, 1]).reshape(len(cell_gap), -1)
    ratio = (point_gap.min(axis=1) / cell_gap).min()
    assert ratio >= 0.5
    counts.append(len(parts))
    jumps.append(Cp - Cm)
    stored[mass] = (Cm, parts, E)
    print(f"  {1e3 * mass:7.3f} {Cm:9.5f} {Cp:9.5f} "
          f"{Cp - Cm:8.5f} {len(parts):7d}")
print(f"limit of the jump, 2w = {2 * w:.5f}")
print(f"smallest point gap / central gap (last mesh) = {ratio:.3f}")
assert abs(jumps[-1] - 2 * w) < 5e-3
added = np.diff(counts)
print(f"points added per factor 8 in M: {added[0]}, {added[1]}, {added[2]}")
assert added[1] > 0 and abs(added[2] / added[1] - 1) < 0.1

# Quadrature order and an independent uniform mesh
C8 = adaptive_C(-0.001, R_MIX, order=8)[0]
difference = abs(C8 - stored[0.001][0])
print(f"change of C from order 6 to 8, M=-1 meV: {difference:.1e}")
assert difference < 1e-5
Cu = uniform_C(-0.064, R_MIX, 300)
print(f"uniform 300x300 mesh, M=-64 meV: C = {Cu:.5f}")
assert abs(Cu - stored[0.064][0]) < 1e-5

# Gap-resolved weight; point masks limit the accuracy to about 0.01
C0, parts0, E0, _ = adaptive_C(-0.001, 0.0)
Cplus = adaptive_C(0.001, 0.0)[0]
print(f"r=0, |M|=1 meV: C(-) = {C0:.6f}, C(+) = {Cplus:.6f}")
assert abs(C0 + 1) < 1e-5 and abs(Cplus) < 1e-5
print("M=-1 meV: gap limit G (meV), C from gaps<G: r=0, formula, r=0.4 eV")
_, parts_r, E_r = stored[0.001]
for factor in (2, 4, 10):
    G = factor * 0.002
    part = parts0[E0[:, 2] - E0[:, 1] < G].sum()
    part_r = parts_r[E_r[:, 2] - E_r[:, 1] < G].sum()
    expected = -0.5 * (1 - 0.002 / G)
    print(f"  {1e3 * G:5.1f} {part:8.4f} {expected:8.4f} {part_r:8.4f}")
    assert abs(part - expected) < 0.02
fraction = 3 * 0.001**2 / (4 * np.pi * A**2)
print(f"zone fraction holding half the peak (r=0): {fraction:.2e}")

# Error of uniform meshes, r=0
R1, R2 = np.meshgrid(np.arange(-12, 13), np.arange(-12, 13))
distance = np.hypot(R1, R2)
distance = distance[distance > 0]
print("uniform mesh, r=0, M=-10 meV: N, error of C, predicted error")
for N in (200, 300):
    error = uniform_C(-0.01, 0.0, N) + 1
    predicted = -0.5 * np.exp(-N * 0.01 * distance / A).sum()
    print(f"  {N} {error:9.4f} {predicted:9.4f}")
    assert abs(error / predicted - 1) < 0.05
N_need = A / masses[-1] * np.log(2 / 1e-3)
print(f"uniform points without spin mixing for error 1e-3, |M|=0.125 meV: {N_need**2:.1e}")

# Fermi level in the upper bands blocks the pairs of smallest gap
print("r=0, M=-8 meV: mu (meV), C, leading formula")
for mu in (0.010, 0.016, 0.032):
    C = adaptive_C(-0.008, 0.0, mu=mu, max_level=14)[0]
    expected = -0.5 - 0.5 * 0.008 / mu
    print(f"  {1e3 * mu:5.1f} {C:8.4f} {expected:8.4f}")
    # lattice correction is at most about mu/(4A); 0.003 covers the cut cells
    assert abs(C - expected) < 0.3 * mu / A + 0.003

print("all tests passed")
```

Output:

```
A = 1.0 eV, B = 1.0 eV, r = 0.4 eV
conductivity unit e/(2 pi) = 7.6445e-11 statC
Omega at k=(0.3,0.2), M=-64 meV: sum -1.35425 a^2
  same from driven evolution: -1.35410 a^2
k=(0.001,0): M (meV), then in a^2: band 1, band 2, sum,
  half difference of the bands, its predicted size
     -64    9078.3   -9200.3  -122.03   9139.3   9140.6
    -300    1455.5   -1461.1    -5.56   1458.3   1458.3
peak weight w: r=0 0.5000, r=0.4 eV 0.5000 (units of C)
r=0.4 eV: |M| (meV), C(-|M|), C(+|M|), jump, points(-|M|)
   64.000  -1.01075  -0.00805  1.00270   23472
    8.000  -1.01077  -0.01038  1.00039   32112
    1.000  -1.01077  -0.01072  1.00005   42480
    0.125  -1.01077  -0.01077  1.00001   52848
limit of the jump, 2w = 0.99999
smallest point gap / central gap (last mesh) = 0.791
points added per factor 8 in M: 8640, 10368, 10368
change of C from order 6 to 8, M=-1 meV: 1.6e-12
uniform 300x300 mesh, M=-64 meV: C = -1.01075
r=0, |M|=1 meV: C(-) = -1.000000, C(+) = -0.000000
M=-1 meV: gap limit G (meV), C from gaps<G: r=0, formula, r=0.4 eV
    4.0  -0.2509  -0.2500  -0.2985
    8.0  -0.3762  -0.3750  -0.4022
   20.0  -0.4524  -0.4500  -0.4633
zone fraction holding half the peak (r=0): 2.39e-07
uniform mesh, r=0, M=-10 meV: N, error of C, predicted error
  200   -0.4931   -0.4966
  300   -0.1377   -0.1392
uniform points without spin mixing for error 1e-3, |M|=0.125 meV: 3.7e+09
r=0, M=-8 meV: mu (meV), C, leading formula
   10.0  -0.8991  -0.9000
   16.0  -0.7470  -0.7500
   32.0  -0.6174  -0.6250
all tests passed
```
